# Removing single σ·p matrices from the Douglas–Kroll–Hess equations, part 1

(Sections cited here and not found follow in the second part.)

## First half: reducing the operator products

The Douglas–Kroll–Hess (DKH) method turns the four-component Dirac Hamiltonian into a two-component one by unitary transformations, order by order in the potential. Its formulas contain the operator $\boldsymbol\sigma\cdot\mathbf p$, which is awkward in a finite basis. The problem is to find which matrices the method really needs.

Hartree atomic units are used, with $\mathbf p=-i\nabla$ and $c$ the speed of light. The Hamiltonian, with the rest energy subtracted, is
$$
H=c\,\boldsymbol\alpha\cdot\mathbf p+(\beta-1)c^2+V=\begin{pmatrix}V&c\,\sigma_p\\ c\,\sigma_p&V-2c^2\end{pmatrix},\qquad \sigma_p\equiv\boldsymbol\sigma\cdot\mathbf p .
$$
The potential $V$ is a real function of position and multiplies the unit spin matrix. There is no vector potential. From $\sigma_i\sigma_j=\delta_{ij}+i\sum_k\varepsilon_{ijk}\sigma_k$, and because the components of $\mathbf p$ commute, $\sigma_p^2=p^2$. The symbol $p$, not in bold type, is the positive operator $\sqrt{p^2}$.

A block-diagonal operator is called even, and a block-off-diagonal one odd.

### (a) What is wrong with a matrix of $\sigma_p$?

*Take real basis functions $\chi_\mu$, each multiplied by a spin function. Find the matrix of $\sigma_p$ when all $\chi_\mu$ are s functions on one centre. Then ask when a matrix of $\sigma_p$ leading into a second set of functions reproduces $p^2$. Finally, show that $\Pi\equiv\sigma_p V\sigma_p$ has matrix elements that can be computed directly.*

**Solution.** The matrix elements of $\mathbf p$ are $-i\int\chi_\mu\nabla\chi_\nu\,d^3r$. An s function is even under inversion and its gradient is odd, so every integral vanishes. The matrix of $\sigma_p$ is zero, and so is its square. The matrix of $p^2$ is not zero, since its diagonal elements are $\int|\nabla\chi_\mu|^2d^3r>0$. The operator identity $\sigma_p^2=p^2$ is therefore lost when each factor is replaced by its matrix in this basis.

Let $\mathcal P$ be the projector onto a second set of functions. Multiplying the rectangular matrix of $\sigma_p$ into this set by its adjoint gives the matrix of $\sigma_p\mathcal P\sigma_p$ if the set is orthonormal; otherwise the inverse overlap matrix of the set stands between the two factors. For any function $\chi$ of the first set, the missing part is
$$
\langle\chi|p^2|\chi\rangle-\langle\chi|\sigma_p\mathcal P\sigma_p|\chi\rangle=\|(1-\mathcal P)\sigma_p\chi\|^2\ge 0 .
$$
It vanishes for all $\chi$ of the first set only if every function $\sigma_p\chi_\mu$ lies in the space spanned by the second set.

In $\Pi$, each $\sigma_p$ can act on the basis function next to it, and nothing is inserted between the factors. Since $p_i\chi_\mu=-i\partial_i\chi_\mu$, the complex conjugate on the left supplies a factor $+i$, and $(+i)(-i)=1$. Thus
$$
\Pi_{\mu\nu}=\sum_{ij}\sigma_i\sigma_j\int(\partial_i\chi_\mu)V(\partial_j\chi_\nu)\,d^3r
=\int V\,\nabla\chi_\mu\cdot\nabla\chi_\nu\,d^3r+i\boldsymbol\sigma\cdot\int V\,\nabla\chi_\mu\times\nabla\chi_\nu\,d^3r .
$$
These are potential integrals over differentiated basis functions. The first term is free of spin, and the second is the spin–orbit part. The aim is now to show that $V$, $\Pi$ and functions of $p^2$ suffice.

### (b) The free-particle transformation

*Define*
$$
E=c\sqrt{p^2+c^2},\qquad A=\sqrt{\frac{E+c^2}{2E}},\qquad R=\frac{c\,\sigma_p}{E+c^2},\qquad U_0=\begin{pmatrix}A&AR\\-AR&A\end{pmatrix}.
$$
*Show that $U_0$ is unitary and decouples the free particle, and transform the potential.*

**Solution.** $E$ and $A$ are functions of $p^2$, so $E$, $A$ and $R$ commute with each other. They are also Hermitian. From $E^2=c^2p^2+c^4$,
$$
R^2=\frac{c^2p^2}{(E+c^2)^2}=\frac{(E-c^2)(E+c^2)}{(E+c^2)^2}=\frac{E-c^2}{E+c^2},\qquad 1+R^2=\frac{2E}{E+c^2}=A^{-2}.
$$
The diagonal blocks of $U_0U_0^\dagger$ are $A^2(1+R^2)=1$, and its off-diagonal blocks are $\pm(A^2R-A^2R)=0$. The same holds for $U_0^\dagger U_0$, so $U_0$ is unitary.

For the free particle it is convenient to add $c^2$ to the Hamiltonian. Two relations are needed:
$$
R\,c\sigma_p=\frac{c^2p^2}{E+c^2}=E-c^2,\qquad c\sigma_p=R(E+c^2).
$$
They give
$$
U_0\begin{pmatrix}c^2&c\sigma_p\\c\sigma_p&-c^2\end{pmatrix}
=\begin{pmatrix}A(c^2+E-c^2)&A(c\sigma_p-Rc^2)\\A(c\sigma_p-Rc^2)&-A(E-c^2+c^2)\end{pmatrix}
=\begin{pmatrix}EA&EAR\\EAR&-EA\end{pmatrix}
=\begin{pmatrix}E&0\\0&-E\end{pmatrix}U_0 .
$$
The free Hamiltonian is thus decoupled into energies $E$ and $-E$.

The potential does not commute with $A$ or $R$, so the order of factors now matters. With $U_0^\dagger=\begin{pmatrix}A&-AR\\AR&A\end{pmatrix}$, the blocks of $U_0VU_0^\dagger$ are

- upper left: $AVA+ARVRA\equiv G$;
- upper right: $-AVRA+ARVA=A(RV-VR)A\equiv O$;
- lower left: $-ARVA+AVRA=-O$;
- lower right: $ARVRA+AVA=G$.

The transformed Hamiltonian is
$$
H_1=\begin{pmatrix}E-c^2+G&O\\-O&-E-c^2+G\end{pmatrix},\qquad O^\dagger=A(VR-RV)A=-O .
$$
The last relation makes $H_1$ Hermitian. The even part $G$ already contains $\sigma_p$ twice, with $V$ between, so it is expressed by $V$ and $\Pi$ at once. The odd part $O$ contains a single $\sigma_p$, and this is where the difficulty starts.

### (c) Every even term has an even number of $\sigma_p$, and can be reduced

*The later DKH steps are unitary transformations $e^{W}$, with $W$ odd and anti-Hermitian. Each $W$ is chosen to cancel an odd part $M$ of the current Hamiltonian through*
$$
[W,\mathcal E]=-M,\qquad \mathcal E=\begin{pmatrix}E&0\\0&-E\end{pmatrix}.
$$
*Show that every resulting even term can be written with $V$, $\Pi$ and functions of $p^2$.*

**Solution.** *Counting.* Call a four-component operator graded if every term in its diagonal blocks has an even number of factors $\sigma_p$ and every term in its off-diagonal blocks an odd number. The Hamiltonian $H_1$ is graded. Products of graded operators are graded: in $(XY)_{11}=X_{11}Y_{11}+X_{12}Y_{21}$ the count is even plus even or odd plus odd, and in $(XY)_{12}=X_{11}Y_{12}+X_{12}Y_{22}$ it is even plus odd.

It remains to show that $W$ is graded. The upper-right block of its equation is
$$
-W_{12}E-EW_{12}=-M_{12},\qquad\text{so}\qquad EW_{12}+W_{12}E=M_{12}.
$$
The solution is
$$
W_{12}=\int_0^\infty e^{-tE}M_{12}\,e^{-tE}\,dt ,
$$
because $EW_{12}+W_{12}E=-\int_0^\infty\frac{d}{dt}\left(e^{-tE}M_{12}e^{-tE}\right)dt=M_{12}$. The integral converges since $E\ge c^2$. It adds functions of $p^2$ and no $\sigma_p$. The lower-left block differs by a sign. Hence $W$ is graded, and so is every term in the expansion of the transformed Hamiltonian in powers of the potential.

In a basis where $p^2$ is diagonal, the integral becomes a division of elements, $W_{ij}=M_{ij}/(E_i+E_j)$ for the upper-right block. For any operator $X$, let $\widetilde X$ denote the solution of $E\widetilde X+\widetilde XE=X$.

*Reducing.* Every even term is now a sum, or an integral, of words
$$
f_0\,\sigma_p^{n_0}\,V\,f_1\,\sigma_p^{n_1}\,V\cdots V\,f_m\,\sigma_p^{n_m},\qquad n_0+n_1+\dots+n_m\ \text{even},
$$
where the $f_j$ are functions of $p^2$. Define
$$
Q=\frac{\sigma_p}{p},\qquad Q^\dagger=Q,\qquad Q^2=\frac{\sigma_p^2}{p^2}=1 .
$$
$Q$ commutes with every function of $p^2$. Put $\sigma_p^{n}=p^{n}Q^{n}$ and count the factors to the left of the $j$-th potential:
$$
\nu_j=(n_0+\dots+n_{j-1})\bmod 2,\qquad j=1,\dots,m+1 .
$$
Since $\nu_j+\nu_{j+1}$ has the same parity as $n_j$, and $Q^2=1$, we may write $Q^{n_j}=Q^{\nu_j}Q^{\nu_{j+1}}$ between two potentials. At the left end $Q^{n_0}=Q^{\nu_1}$. At the right end $Q^{n_m}=Q^{\nu_m}Q^{\nu_{m+1}}=Q^{\nu_m}$, because $\nu_{m+1}=0$ for an even total. Each potential has now received its own pair of factors, and the word equals
$$
f_0p^{n_0}\,(Q^{\nu_1}VQ^{\nu_1})\,f_1p^{n_1}\,(Q^{\nu_2}VQ^{\nu_2})\cdots(Q^{\nu_m}VQ^{\nu_m})\,f_mp^{n_m}.
$$
Each bracket is either $V$ or
$$
D\equiv QVQ=p^{-1}\,\sigma_pV\sigma_p\,p^{-1}=p^{-1}\,\Pi\,p^{-1}.
$$
No single $\sigma_p$ is left. Splitting $1=QQ$ is the same as inserting $\sigma_p\sigma_p/p^2$. The shortest word in which this is needed is
$$
\sigma_pV\,f\,V\sigma_p=\sigma_pV\,\frac{\sigma_p\sigma_p}{p^2}\,f\,V\sigma_p=\Pi\,\frac{f}{p^2}\,\Pi .
$$

The step divides by $p^2$, so $p^2$ must have no zero eigenvalue in the basis used. This holds for square-integrable functions, because $\langle\chi|p^2|\chi\rangle=\int|\nabla\chi|^2d^3r=0$ would require a constant function. A periodic basis containing the plane wave of zero wave vector violates the condition.

The reduction was tested in a plane-wave model, where $\sigma_p$ is block diagonal and its matrix squares to $p^2$. For 40 random words with up to five potentials, the two sides differed by at most $5\times10^{-16}$ relative to the norm of the word.

### (d) The second-order term

*Derive the second-order even term in the upper block and reduce it.*

**Solution.** Write $H_1=\mathcal E-c^2+\mathcal G+\mathcal O$, with $\mathcal G=\mathrm{diag}(G,G)$ and $\mathcal O$ the odd part. Choose $W$ of first order in $V$ so that $[W,\mathcal E]=-\mathcal O$. In
$$
e^WH_1e^{-W}=H_1+[W,H_1]+\tfrac12[W,[W,H_1]]+\dots
$$
the constant $-c^2$ drops out of the commutators. The first-order terms are $\mathcal G+\mathcal O+[W,\mathcal E]=\mathcal G$. The second-order terms are
$$
[W,\mathcal G]+[W,\mathcal O]+\tfrac12[W,[W,\mathcal E]]=[W,\mathcal G]+\tfrac12[W,\mathcal O].
$$
The first is odd and the second even. Both off-diagonal blocks of $W$ equal $w=\widetilde O$: the lower-left one obeys $EW_{21}+W_{21}E=-M_{21}=O$. Also $w^\dagger=-w$, as $O^\dagger=-O$. The upper-left block of $\frac12[W,\mathcal O]$ is
$$
E_2=\tfrac12\left(w(-O)-Ow\right)=-\tfrac12(wO+Ow).
$$

To reduce it, write $R=kQ$ with $k=cp/(E+c^2)$. Since $QV=QVQ\,Q=DQ$,
$$
O=A(kQV-VkQ)A=A(kD-Vk)A\,Q\equiv oQ .
$$
As $O=-O^\dagger$, it is also true that $O=-Qo^\dagger$. The tilde operation commutes with multiplication by $Q$, so $w=\omega Q=-Q\omega^\dagger$ with $\omega=\widetilde o$. Therefore
$$
wO=\omega Q(-Qo^\dagger)=-\omega o^\dagger,\qquad Ow=oQ(-Q\omega^\dagger)=-o\omega^\dagger,
$$
$$
\boxed{E_2=\tfrac12(\omega o^\dagger+o\,\omega^\dagger)}
$$
To see where the insertion acts, set $K=c/(E+c^2)$, so that $k=Kp$, and multiply out:
$$
\omega o^\dagger=A\left[K\widetilde\Pi\,\frac{A^2}{p^2}\,\Pi K-K\widetilde\Pi A^2KV-\widetilde VKA^2\Pi K+\widetilde VK^2p^2A^2V\right]A .
$$
In the last three products the factors $\sigma_p$ already stand on both sides of a potential or next to each other. The first product comes from $\sigma_pV\cdots V\sigma_p$ and needs the insertion, which leaves the factor $1/p^2$.

In the eigenbasis of $p^2$ the diagonal elements are $(E_2)_{ii}=\sum_l|o_{il}|^2/(E_i+E_l)\ge0$. These diagonal elements have the form of a second-order upward shift of the free positive-energy states by the negative-energy ones. The statement concerns the diagonal only: $E_2$ as a whole need not be positive semidefinite.

For small momenta, $A\approx1-p^2/8c^2$ and $k\approx p/2c$. Then $o$ is of order $1/c$, $\omega$ of order $1/c^3$, and $E_2\approx|\nabla V|^2/8c^4$ of order $1/c^4$. This count holds for a smooth potential. For a point nucleus $|\nabla V|^2\propto r^{-4}$ has a divergent expectation value in s states, momenta of order $c$ contribute, and the shift of an s level by $E_2$ falls off only as $1/c^3$, which is still beyond order $1/c^2$. To order $1/c^2$ the potential enters through
$$
G\approx V+\frac{\Pi}{4c^2}-\frac{p^2V+Vp^2}{8c^2}
=V+\frac{\nabla^2V}{8c^2}+\frac{\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)}{4c^2}.
$$
Here $\mathbf p\cdot V\mathbf p-\frac12(p^2V+Vp^2)=\frac12\nabla^2V$ was used, together with $i\boldsymbol\sigma\cdot(\mathbf p\times V\mathbf p)=\boldsymbol\sigma\cdot(\nabla V\times\mathbf p)$. These are the Darwin and spin–orbit terms of the Pauli Hamiltonian.

## Second half: higher orders, finite bases and numbers

The following is taken from the first half. $\sigma_p=\boldsymbol\sigma\cdot\mathbf p$, $p=\sqrt{p^2}$, $Q=\sigma_p/p$ with $Q^2=1$, and $\Pi=\sigma_pV\sigma_p$. The functions of $p^2$ are $E=c\sqrt{p^2+c^2}$, $A=\sqrt{(E+c^2)/2E}$ and $k=cp/(E+c^2)$. Further,
$$
D=QVQ=p^{-1}\Pi p^{-1},\qquad G=A(V+kDk)A,\qquad o=A(kD-Vk)A,\qquad \omega_{ij}=\frac{o_{ij}}{E_i+E_j}.
$$
After the free-particle transformation the Hamiltonian has the odd blocks $O=oQ=-Qo^\dagger$ (upper right) and $-O$ (lower left). The first decoupling step $e^W$ has $w=\omega Q=-Q\omega^\dagger$ in both off-diagonal blocks. The even terms so far are $E-c^2$, $G$ and $E_2=\frac12(\omega o^\dagger+o\omega^\dagger)$.

### (e) The third-order term

*Find the third-order even term and reduce it.*

**Solution.** The third-order part of $e^WH_1e^{-W}$ is
$$
\tfrac12[W,[W,\mathcal G+\mathcal O]]+\tfrac16[W,[W,[W,\mathcal E]]].
$$
A product of two odd operators is even, and a product of three is odd. So only $\frac12[W,[W,\mathcal G]]$ is even.

The next step, $e^{W_2}$ with $W_2$ of second order, removes the odd term $[W,\mathcal G]$. It leaves the third-order even part unchanged: $[W_2,\mathcal E]$ and $[W_2,\mathcal G]$ are odd, and the commutator of $W_2$ with the remaining odd part is at least of fourth order. Later steps enter at still higher orders.

Both off-diagonal blocks of $[W,\mathcal G]$ equal $x=wG-Gw$. The upper-left block of $\frac12[W,[W,\mathcal G]]$ is
$$
E_3=\tfrac12(wx-xw)=\tfrac12(w^2G-2wGw+Gw^2).
$$
The two products in it are
$$
w^2=\omega Q(-Q\omega^\dagger)=-\omega\omega^\dagger,\qquad wGw=\omega Q\,G\,(-Q\omega^\dagger)=-\omega\,G'\,\omega^\dagger ,
$$
where the potential $G$ standing between two odd factors has become
$$
G'=QGQ=A(QVQ+kQDQk)A=A(D+kVk)A .
$$
Here $QDQ=V$. Hence
$$
\boxed{E_3=\omega G'\omega^\dagger-\tfrac12(\omega\omega^\dagger G+G\,\omega\omega^\dagger)}
$$
$G$ and $G'$ contain the same two ingredients with their places exchanged.

In the plane-wave model, $G$, $E_2$ and $E_3$ were also computed from four-component matrices with explicit $\sigma_p$. In that model the spin–orbit part of $\Pi$ is 0.58 times the scalar part in norm, so the spin-dependent terms matter. The relative differences were below $10^{-15}$ for all three terms.

Every even DKH term can be written with $V$, $\Pi$ and functions of $p^2$, provided $p^2$ has no zero eigenvalue in the basis, and this has been done explicitly through third order. It remains to remove the single $\sigma_p$ before the expansion begins, to determine what the matrix products mean in a finite basis, and to test the formulas on numerical examples.
